\section*{Appendix: Gradient of a Koopmans ionised or attached state}

\subsection*{Conventions and statement of the result}

Consider a closed-shell molecule with clamped nuclei, described by restricted Hartree--Fock theory in a finite basis of real, linearly independent functions $\chi_\mu$ that may move with the nuclei. The orbitals $\phi_p=\sum_\mu\chi_\mu C_{\mu p}$ are real and orthonormal. The indices $i,k,l$ label doubly occupied orbitals, $a,b$ virtual orbitals and $p,q,r,s$ orbitals of either kind. Electronic quantities are in atomic units. Let $h_{pq}$ be the one-electron integrals, $(pq|rs)$ the Coulomb interaction of the distributions $\phi_p\phi_q$ and $\phi_r\phi_s$, and $V$ the nuclear repulsion. The Fock matrix and the energy are
\begin{equation}
F_{pq}=h_{pq}+\sum_k\bigl[2(pq|kk)-(pk|qk)\bigr],\qquad E_0=V+\sum_k(h_{kk}+F_{kk}).
\label{eq:fock}
\end{equation}
A nuclear coordinate $x$ is measured from a reference geometry, at which the orbitals are canonical, $F_{pq}=\varepsilon_p\delta_{pq}$, and at which the gradient is evaluated.

A Koopmans state is the determinant obtained by removing or adding one electron while the orbitals of the neutral molecule are kept. Adding an electron to $\phi_a$ adds $h_{aa}$, a Coulomb term with each occupied spin orbital and an exchange term with each one of the same spin. These sum to $F_{aa}$. Removing an electron from $\phi_i$ removes $F_{ii}$, because the Coulomb and exchange terms of a spin orbital with itself cancel. With $m$ the orbital concerned, $\eta=-1$ for ionisation and $\eta=+1$ for attachment,
\begin{equation}
E_\eta=E_0+\eta\,\varepsilon_m,\qquad \frac{dE_\eta}{dx}=\frac{dE_0}{dx}+\eta\,\frac{d\varepsilon_m}{dx}.
\label{eq:koop}
\end{equation}
The force along $x$ therefore changes by $-\eta\,d\varepsilon_m/dx$.

A superscript $x$ denotes a skeleton derivative: the integrals over basis functions are differentiated while the coefficients $C$ are held fixed. Thus $S^x_{pq}=\sum_{\mu\nu}C_{\mu p}C_{\nu q}\,dS_{\mu\nu}/dx$ for the overlap matrix, and $F^x_{pq}$ is the Fock matrix of Eq.~\eqref{eq:fock} built from differentiated integrals. Define
\begin{align}
A_{pq,rs}&=4(pq|rs)-(pr|qs)-(ps|qr),\\
H_{ak,bl}&=(\varepsilon_a-\varepsilon_k)\delta_{ab}\delta_{kl}+A_{ak,bl},\\
B_{pq}&=F^x_{pq}-\varepsilon_qS^x_{pq}-\tfrac12\sum_{kl}S^x_{kl}A_{pq,kl}.
\label{eq:B}
\end{align}
For real orbitals $A$ is symmetric within each index pair and under exchange of the pairs, so $H$ is a symmetric matrix. We take $H$ to be invertible and $\varepsilon_m$ to be nondegenerate within its own space, occupied or virtual. The result to be derived is
\begin{equation}
\frac{d\varepsilon_m}{dx}=F^x_{mm}-\varepsilon_mS^x_{mm}-\tfrac12\sum_{kl}S^x_{kl}A_{mm,kl}+\sum_{ak}U_{ak}A_{mm,ak},
\label{eq:result}
\end{equation}
where the amplitudes $U_{ak}$ for the coordinate $x$ solve
\begin{equation}
\sum_{bl}H_{ak,bl}U_{bl}=-B_{ak}.
\label{eq:cphf}
\end{equation}
The first three terms of Eq.~\eqref{eq:result} make up $B_{mm}$.

\subsection*{Route I: differentiation of the orbital equations}

Suppose that the orbitals can be chosen as differentiable functions of $x$ that remain orthonormal and satisfy the Brillouin condition $F_{ak}=0$ together with $F_{qm}=0$ for $q\ne m$. Then $\varepsilon_m=F_{mm}$ along the whole path. Since $C$ is square and invertible, its derivative can be expanded in its own columns,
\begin{equation}
\frac{dC_{\mu p}}{dx}=\sum_rC_{\mu r}U_{rp}.
\end{equation}
Differentiating the orthonormality condition $\sum_{\mu\nu}C_{\mu p}S_{\mu\nu}C_{\nu q}=\delta_{pq}$ fixes the symmetric part of $U$:
\begin{equation}
U_{pq}+U_{qp}+S^x_{pq}=0.
\label{eq:ortho}
\end{equation}

The element $F_{pq}$ depends on $x$ in three ways. The basis integrals change, which gives $F^x_{pq}$. The coefficients of the two outer orbitals change, which gives
\begin{equation}
\sum_r(U_{rp}F_{rq}+U_{rq}F_{pr})=\varepsilon_qU_{qp}+\varepsilon_pU_{pq}.
\end{equation}
Finally, the coefficients of the occupied orbitals inside the Coulomb and exchange sums change. Each orbital $k$ occurs twice in each integral, and the two Coulomb contributions are equal, so this part is
\begin{equation}
\sum_{rk}U_{rk}\bigl[4(pq|rk)-(pr|qk)-(pk|qr)\bigr]=\sum_{rk}U_{rk}A_{pq,rk}.
\end{equation}
Split the sum over $r$ into occupied and virtual orbitals. In the occupied part $A_{pq,lk}$ is symmetric in $l$ and $k$, so the antisymmetric part of $U$ drops out and Eq.~\eqref{eq:ortho} determines the rest:
\begin{equation}
\sum_{kl}U_{lk}A_{pq,lk}=\tfrac12\sum_{kl}(U_{lk}+U_{kl})A_{pq,kl}=-\tfrac12\sum_{kl}S^x_{kl}A_{pq,kl}.
\end{equation}
Adding the three contributions and eliminating $U_{qp}=-U_{pq}-S^x_{pq}$ yields
\begin{equation}
\frac{dF_{pq}}{dx}=B_{pq}+(\varepsilon_p-\varepsilon_q)U_{pq}+\sum_{bl}A_{pq,bl}U_{bl}.
\label{eq:dF}
\end{equation}

Three choices of indices complete the derivation. For $p=a$ and $q=k$ the left side vanishes, since the Brillouin condition holds at every $x$. This is Eq.~\eqref{eq:cphf}, the coupled-perturbed Hartree--Fock equation, and it has a unique solution because $H$ is invertible. For the element $F_{qm}$, with $q\ne m$ in the same space as $m$, the left side vanishes again and
\begin{equation}
U_{qm}=\frac{B_{qm}+\sum_{bl}A_{qm,bl}U_{bl}}{\varepsilon_m-\varepsilon_q},
\label{eq:Uqm}
\end{equation}
which is finite because $\varepsilon_m$ is nondegenerate. For $p=q=m$ the term with the energy difference vanishes, and Eq.~\eqref{eq:dF} becomes Eq.~\eqref{eq:result}. The rotations \eqref{eq:Uqm} keep orbital $m$ canonical, but they do not enter the derivative of its energy.

\subsection*{Route II: mixed derivative of a stationary energy}

The second route obtains $\varepsilon_m$ as the derivative of a stationary energy with respect to an auxiliary parameter $\lambda$. Interchanging the derivatives with respect to $\lambda$ and $x$ then replaces the response to a displacement by the response to $\lambda$.

First construct an orthonormal frame at each geometry. Combine the displaced basis functions with the fixed reference coefficients, and orthonormalise them symmetrically. Their overlap matrix is $1+xS^x+O(x^2)$, so the transformation is $1-\tfrac12xS^x+O(x^2)$. In this frame the occupied space is represented by a symmetric projector $P$ and orbital $m$ by a unit vector $c$. For a symmetric matrix $D$ let $G[D]_{pq}=\tfrac12\sum_{rs}A_{pq,rs}D_{rs}$. With all integrals taken in the frame at $x$, define
\begin{equation}
\mathcal E=V+2\,\mathrm{tr}(hP)+\mathrm{tr}\bigl(P\,G[P]\bigr),\qquad f=c^{T}\bigl(h+G[P]\bigr)c.
\end{equation}
Here $\mathcal E$ is the energy of the closed-shell determinant. By the counting that led to Eq.~\eqref{eq:koop}, $\mathcal E+\eta f$ is the energy of the ionised or attached determinant made from the same orbitals.

Let $P_0$ project on the occupied frame functions and let $e_m$ be the unit vector of frame function $m$. Orthonormality is built in by writing
\begin{equation}
P=e^{Y}P_0e^{-Y},\qquad c=e^{Y}e^{W}e_m,
\end{equation}
with antisymmetric matrices $Y$ and $W$. Their independent nonzero elements are $Y_{ak}=y_{ak}$ and $W_{qm}=w_q$, where $q\ne m$ runs over the space to which $m$ belongs. The energy $\mathcal E$ does not depend on $w$.

The explicit dependence on $x$ is carried by $\tilde F(x)=h+G[P_0]$. On differentiation, each index $p$ of an integral contributes $-\tfrac12\sum_rS^x_{rp}$ times the integral with $r$ in place of $p$, in addition to the skeleton derivative. Hence
\begin{equation}
\tilde F'_{pq}=F^x_{pq}-\tfrac12(\varepsilon_p+\varepsilon_q)S^x_{pq}-\tfrac12\sum_{rk}S^x_{rk}A_{pq,rk},
\label{eq:Ft}
\end{equation}
where $r$ runs over all orbitals. The same rule applied to $\mathcal E$ at $y=0$ gives the gradient of the neutral molecule, since $\mathcal E$ is stationary in $y$ there:
\begin{equation}
\frac{dE_0}{dx}=V^x+\sum_k\bigl(h^x_{kk}+F^x_{kk}-2\varepsilon_kS^x_{kk}\bigr).
\label{eq:g0}
\end{equation}

Next expand about $x=y=w=0$. Through second order, the change $\Delta=P-P_0$ has the blocks
\begin{equation}
\Delta_{ak}=\Delta_{ka}=y_{ak},\qquad \Delta_{ab}=\sum_ky_{ak}y_{bk},\qquad \Delta_{kl}=-\sum_ay_{ak}y_{al}.
\end{equation}
It changes $\mathcal E$ by $2\,\mathrm{tr}(\tilde F\Delta)+\mathrm{tr}(\Delta\,G[\Delta])$. In the first trace the off-diagonal blocks give $4x\sum_{ak}\tilde F'_{ak}y_{ak}$ and the diagonal blocks give $2\sum_{ak}(\varepsilon_a-\varepsilon_k)y_{ak}^2$. The second trace gives $2\sum_{ak,bl}A_{ak,bl}y_{ak}y_{bl}$. In $f$, a first-order change of $c$ is orthogonal to the eigenvector $e_m$ of the reference Fock matrix and contributes nothing, while $G[\Delta]_{mm}$ contributes a term linear in $y$. Through second order for $\mathcal E$ and first order for $f$,
\begin{align}
\mathcal E(x,y)&=\mathcal E(x,0)+4x\sum_{ak}\tilde F'_{ak}y_{ak}+2\sum_{ak,bl}y_{ak}H_{ak,bl}y_{bl},
\label{eq:Eexp}\\
f(x,y,w)&=\varepsilon_m+x\tilde F'_{mm}+\sum_{ak}A_{mm,ak}y_{ak}.
\label{eq:fexp}
\end{align}
At $x=y=0$ the leading dependence of $f$ on $w$ is $\sum_q(\varepsilon_q-\varepsilon_m)w_q^2$.

Now impose the conditions
\begin{equation}
\frac{\partial(\mathcal E+\lambda f)}{\partial y_{ak}}=0,\qquad \frac{\partial f}{\partial w_q}=0.
\label{eq:stat}
\end{equation}
At $x=\lambda=0$ they are satisfied by $y=w=0$. Their Jacobian with respect to $(y,w)$ is block triangular there, with diagonal blocks $4H$ and $2(\varepsilon_q-\varepsilon_m)\delta_{qq'}$, and is therefore invertible. For integrals that are twice continuously differentiable in $x$, the implicit function theorem supplies a continuously differentiable solution near $x=\lambda=0$. Let $\Omega(x,\lambda)$ be the value of $\mathcal E+\lambda f$ on this solution. Because that function is stationary in both $y$ and $w$, the first derivatives of $\Omega$ contain no derivatives of these parameters:
\begin{equation}
\frac{\partial\Omega}{\partial\lambda}=f,\qquad \frac{\partial\Omega}{\partial x}=\frac{\partial\mathcal E}{\partial x}+\lambda\frac{\partial f}{\partial x}.
\label{eq:first}
\end{equation}
At $\lambda=0$ the first of the conditions \eqref{eq:stat} makes $P$ a Hartree--Fock solution. The second makes $c$ a stationary point of the Rayleigh quotient of the Fock matrix within its own space, and thus an eigenvector. It follows that $\partial\Omega/\partial\lambda=\varepsilon_m(x)$ at $\lambda=0$. Both derivatives in Eq.~\eqref{eq:first} are continuously differentiable, so Schwarz's theorem gives
\begin{equation}
\frac{d\varepsilon_m}{dx}=\frac{\partial}{\partial\lambda}\left(\frac{\partial\Omega}{\partial x}\right)\Big|_{x=\lambda=0}.
\label{eq:swap}
\end{equation}

The right side requires the orbitals at the reference geometry to first order in $\lambda$. Inserting Eqs.~\eqref{eq:Eexp} and \eqref{eq:fexp} into Eq.~\eqref{eq:stat} at $x=0$ gives
\begin{equation}
y_{ak}=-\tfrac14\lambda z_{ak}+O(\lambda^2),\qquad \sum_{bl}H_{ak,bl}z_{bl}=A_{mm,ak}.
\label{eq:z}
\end{equation}
With this $y$, the coefficient of $\lambda$ in $\partial\Omega/\partial x$ is
\begin{equation}
\frac{d\varepsilon_m}{dx}=\tilde F'_{mm}-\sum_{ak}z_{ak}\tilde F'_{ak}.
\label{eq:mixed}
\end{equation}
Separating the virtual values of $r$ in Eq.~\eqref{eq:Ft} and comparing with Eq.~\eqref{eq:B} shows that
\begin{equation}
\tilde F'_{mm}=B_{mm}-\tfrac12\sum_{ak}A_{mm,ak}S^x_{ak},\qquad \tilde F'_{ak}=B_{ak}-\tfrac12\sum_{bl}H_{ak,bl}S^x_{bl}.
\end{equation}
The two extra overlap terms cancel in Eq.~\eqref{eq:mixed}, by Eq.~\eqref{eq:z} and the symmetry of $H$. What remains is
\begin{equation}
\frac{d\varepsilon_m}{dx}=B_{mm}-\sum_{ak}z_{ak}B_{ak}.
\label{eq:zform}
\end{equation}
Define $U_{ak}$ as the solution of the linear system \eqref{eq:cphf}. Then, as vectors in the pair index $ak$, $-z^TB=z^THU=(Hz)^TU=\sum_{ak}A_{mm,ak}U_{ak}$, and Eq.~\eqref{eq:zform} is Eq.~\eqref{eq:result}.

\subsection*{What each route assumes}

Both routes assume a real closed-shell Hartree--Fock solution, a linearly independent basis of fixed size, and an ion described by one determinant of the neutral orbitals at each geometry. Both use the invertibility of $H$ and the nondegeneracy of $\varepsilon_m$ within its own space. Neither requires $H$ to be positive definite, and neither divides by an energy difference between two orbitals other than $m$, so those orbitals may be degenerate among themselves.

Route I takes the existence of differentiable orbitals as a premise and needs first derivatives of the integrals. It uses orthonormality and the vanishing of Fock matrix elements, without invoking an energy functional or the symmetry of $H$. It requires one solution of Eq.~\eqref{eq:cphf} for each nuclear coordinate, and that solution serves every nondegenerate orbital.

Route II assumes that the orbital equations are the stationarity conditions of an energy, whose Hessian is the symmetric matrix $4H$, and that the integrals are twice continuously differentiable. It proves the existence of a differentiable solution. It requires one solution of Eq.~\eqref{eq:z} for each orbital, and that solution serves every nuclear coordinate. The parameter $\lambda$ is used in a neighbourhood of zero, so no stationarity of the ion's energy is assumed. Indeed Eq.~\eqref{eq:fexp} gives that energy the slope $\eta A_{mm,ak}$ with respect to $y_{ak}$, which is why the response term appears in Eq.~\eqref{eq:result} and is absent from Eq.~\eqref{eq:g0}.

\subsection*{Projection on normal modes}

Let the reference geometry be a minimum of $E_0$, with vibrational frequencies $\omega_j>0$ and orthonormal eigenvectors $L_{\alpha j}$ of the mass-weighted Hessian. With $\hbar$ restored, and $M_\alpha$ the mass belonging to the Cartesian displacement $x_\alpha$, dimensionless coordinates $Q_j$ and coupling constants $\kappa_j$ are defined by
\begin{equation}
x_\alpha=\sum_jL_{\alpha j}\sqrt{\frac{\hbar}{M_\alpha\omega_j}}\,Q_j,\qquad \kappa_j=\eta\frac{\partial\varepsilon_m}{\partial Q_j}=\eta\sum_\alpha L_{\alpha j}\sqrt{\frac{\hbar}{M_\alpha\omega_j}}\,\frac{\partial\varepsilon_m}{\partial x_\alpha}.
\end{equation}
Thus $\kappa_j=-\partial\varepsilon_i/\partial Q_j$ for ionisation and $\kappa_j=+\partial\varepsilon_a/\partial Q_j$ for attachment. Adopt the linear coupling model, in which $E_0$ is replaced by its quadratic Taylor polynomial and $\varepsilon_m$ by its linear one. The vibrational Hamiltonian of the ion is then
\begin{equation}
\hat{\mathcal H}=E_\eta(0)+\sum_j\left[\frac{\hbar\omega_j}{2}\left(-\frac{\partial^2}{\partial Q_j^2}+Q_j^2\right)+\kappa_jQ_j\right].
\end{equation}
Completing the square moves the minimum to $\bar Q_j=-\kappa_j/\hbar\omega_j$ and lowers it by $\sum_j\mathcal S_j\hbar\omega_j$, where
\begin{equation}
\mathcal S_j=\frac{\bar Q_j^2}{2}=\frac{\kappa_j^2}{2(\hbar\omega_j)^2}
\label{eq:HR}
\end{equation}
is the Huang--Rhys factor, equal to $\kappa_j^2/2\omega_j^2$ for $\hbar=1$. The vibrational ground state of the neutral molecule is a coherent state of the shifted oscillator with amplitude $-\bar Q_j/\sqrt2$. Its squared overlap with level $n$ is therefore $e^{-\mathcal S_j}\mathcal S_j^n/n!$.

\subsection*{A two-electron model: $\sigma_g$ ionisation and $\sigma_u$ attachment}

As a model of the process gas H$_2$, take two electrons and two protons a distance $R$ apart. The basis consists of three normalised $s$ Gaussians, proportional to $e^{-\zeta r^2}$ about the axial positions $X_\mu=-R/2,\,0,\,R/2$, with an assumed exponent $\zeta=0.4\,a_0^{-2}$. All numbers below belong to this model. Write $d=X_\mu-X_\nu$, $X_{\mu\nu}=(X_\mu+X_\nu)/2$ and $\Phi_\gamma(r)=\mathrm{erf}(\sqrt\gamma\,r)/r$, an even function with $\Phi_\gamma(0)=2\sqrt{\gamma/\pi}$. The Gaussian product theorem gives
\begin{align}
S_{\mu\nu}&=e^{-\zeta d^2/2},\qquad (\mu\nu|\rho\tau)=S_{\mu\nu}S_{\rho\tau}\Phi_\zeta(X_{\mu\nu}-X_{\rho\tau}),\\
h_{\mu\nu}&=S_{\mu\nu}\bigl[\tfrac12\zeta(3-\zeta d^2)-\Phi_{2\zeta}(X_{\mu\nu}-R/2)-\Phi_{2\zeta}(X_{\mu\nu}+R/2)\bigr].
\end{align}
The basis yields an occupied $\sigma_g$ orbital $g$, a virtual $\sigma_g$ orbital $v$ and a virtual $\sigma_u$ orbital $u$. Stretching preserves inversion symmetry, so $U_{ug}=0$ and Eq.~\eqref{eq:cphf} reduces to
\begin{equation}
U_{vg}=-\frac{B_{vg}}{\varepsilon_v-\varepsilon_g+3(vg|vg)-(vv|gg)}.
\end{equation}
This amplitude enters Eq.~\eqref{eq:result} through $A_{gg,vg}=2(gg|vg)$ and $A_{uu,vg}=4(uu|vg)-2(uv|ug)$.

Minimising the energy with respect to the occupied orbital and $R$ gives $R_e=1.501\,a_0$ and the force constant $K=0.496\,E_h/a_0^2$. With the reduced mass $\bar M=m_p/2$, the vibrational quantum is $\hbar\omega=\hbar\sqrt{K/\bar M}=0.633$ eV. The coupling is $\kappa=\eta\sqrt{\hbar/\bar M\omega}\,d\varepsilon_m/dR$, and the bond length of the linear coupling model changes by $\Delta R=-(\eta/K)\,d\varepsilon_m/dR$. In the table $x=R-R_e$, and the four terms of Eq.~\eqref{eq:result} and their sum are in $E_h/a_0$.

\begin{center}
\begin{tabular}{lrr}
\hline
 & Ionisation, $m=g$ & Attachment, $m=u$\\
\hline
$\varepsilon_m/E_h$ & $-0.4915$ & $0.4905$\\
$F^x_{mm}$ & $0.1508$ & $0.0789$\\
$-\varepsilon_mS^x_{mm}$ & $-0.1081$ & $-0.5175$\\
$-\frac12S^x_{gg}A_{mm,gg}$ & $0.1459$ & $0.2218$\\
$U_{vg}A_{mm,vg}$ & $-0.0095$ & $-0.0126$\\
$d\varepsilon_m/dR$ & $0.1791$ & $-0.2293$\\
$\kappa$ (eV) & $-1.05$ & $-1.35$\\
$\Delta R/a_0$ & $0.361$ & $0.462$\\
$\mathcal S$ & $1.39$ & $2.28$\\
\hline
\end{tabular}
\end{center}

Central differences of the orbital energies, with the Hartree--Fock problem solved anew at each geometry, give $0.1791$ and $-0.2293$ $E_h/a_0$ for $g$ and $u$. A central difference in $\lambda$ of the gradient in Eq.~\eqref{eq:swap} gives $-0.2293$ $E_h/a_0$ for $u$. These values agree with Eq.~\eqref{eq:result}.

Since $\varepsilon_u>0$, the attached determinant of this basis lies above the neutral molecule at $R_e$. Stretching the bond raises $\varepsilon_g$ and lowers $\varepsilon_u$. Both coupling constants are therefore negative, and in the model both removal of a $\sigma_g$ electron and attachment of a $\sigma_u$ electron lengthen the bond.